# Pulsating instability of a planar explosive crystallisation front

## Premises and conventions

A film of amorphous material fills the line $x>s(t)$, and its crystallised product fills $x<s(t)$. The front at $x=s(t)$ moves in the $+x$ direction with speed $v=ds/dt>0$. The model rests on six premises.

1. All fields depend on $x$ and $t$ alone, and both sides extend far enough to be treated as infinite.
2. Density, volumetric heat capacity $C$ and thermal conductivity $\kappa$ are constant and equal on both sides. The diffusivity is $D=\kappa/C$.
3. The transformation releases a constant heat $L$ per unit volume, all of it at the front, whose thickness is zero.
4. No heat leaves the film.
5. The temperature $T$ is continuous at the front, and the speed is a smooth function $v(T_i)$ of the instantaneous front temperature $T_i(t)=T(s(t),t)$.
6. Far ahead of the front the film is at the temperature $T_0$.

Two combinations control the problem. The first is the adiabatic temperature rise $Q=L/C$, which defines the final temperature

$$T_f=T_0+Q .$$

The second is the logarithmic sensitivity of the speed, measured over that rise:

$$Z=(T_f-T_0)\left.\frac{d\ln v}{dT}\right|_{T=T_f}.$$

The steady front is called unstable if a bounded infinitesimal disturbance proportional to $e^{\sigma\theta}$, with $\theta$ a scaled time, exists with $\operatorname{Re}\sigma>0$. It is called stable if no bounded disturbance of this form exists with $\operatorname{Re}\sigma\ge 0$. The result to be derived is that the front is stable for $Z<2+\sqrt5$ and unstable for $Z>2+\sqrt5$, and that the disturbance which is neutral at the threshold oscillates.

## Heat balance in the frame of the front

Away from the front, conservation of energy and Fourier's law give

$$\frac{\partial T}{\partial t}=D\frac{\partial^2T}{\partial x^2}.$$

At the front, the heat conducted away on the two sides equals the heat released. The flux leaving ahead is $-\kappa\,\partial_xT|_{s^+}$, and the flux leaving behind is $+\kappa\,\partial_xT|_{s^-}$. Their sum is $Lv$, so

$$\left.\frac{\partial T}{\partial x}\right|_{s^+}-\left.\frac{\partial T}{\partial x}\right|_{s^-}=-\frac{Lv}{\kappa}=-\frac{Qv}{D}.$$

Let $v_0=v(T_f)$. The natural length is $D/v_0$ and the natural time is $D/v_0^2$. Define

$$\xi=\frac{v_0\,[x-s(t)]}{D},\qquad \theta=\frac{v_0^2t}{D},\qquad u=\frac{T-T_0}{Q},\qquad V=\frac{v}{v_0}.$$

The front now rests at $\xi=0$. A time derivative at fixed $x$ becomes $\partial_\theta-V\partial_\xi$, because $\xi$ decreases at the rate $V$ for a fixed material point. The equations become

$$\frac{\partial u}{\partial\theta}=\frac{\partial^2u}{\partial\xi^2}+V\frac{\partial u}{\partial\xi}\quad(\xi\neq0),\qquad u_\xi(0^+)-u_\xi(0^-)=-V, \tag{1}$$

with $u$ continuous at $\xi=0$ and $u\to0$ as $\xi\to+\infty$.

## The steady front

For steady motion with $V=1$, the field obeys $u''+u'=0$ on each side. Its solutions are a constant and $e^{-\xi}$. Behind the front $e^{-\xi}$ is unbounded, so $u$ is constant there. Ahead of the front the condition $u\to0$ removes the constant. Continuity then leaves one amplitude $A$:

$$u_0=A\ \ (\xi<0),\qquad u_0=A\,e^{-\xi}\ \ (\xi>0).$$

The jump in (1) requires $-A=-1$, hence $A=1$. The front temperature is therefore $T_0+Q=T_f$. This agrees with the speed $v_0=v(T_f)$ used in the scaling, so the steady solution is consistent with the kinetic law.

## Linearised equations

Add a small disturbance of amplitude $\varepsilon$:

$$u=u_0(\xi)+\varepsilon\,\varphi(\xi)e^{\sigma\theta},\qquad V=1+\varepsilon\,w\,e^{\sigma\theta}.$$

Complex amplitudes are allowed; the physical disturbance is the real part. Since the front stays at $\xi=0$ in this frame, its temperature disturbance is $\varphi_0=\varphi(0)$. Expansion of the kinetic law to first order gives

$$w=\frac{Q}{v_0}\left.\frac{dv}{dT}\right|_{T_f}\varphi_0=Z\varphi_0. \tag{2}$$

Insert the disturbance in (1) and keep the terms of first order in $\varepsilon$. The product $Vu_\xi$ contributes both $\varphi'$ and $w\,u_0'$. Since $u_0'=0$ behind the front and $u_0'=-e^{-\xi}$ ahead of it,

$$\varphi''+\varphi'-\sigma\varphi=0\quad(\xi<0),\qquad \varphi''+\varphi'-\sigma\varphi=w\,e^{-\xi}\quad(\xi>0), \tag{3}$$

$$\varphi'(0^+)-\varphi'(0^-)=-w. \tag{4}$$

## Bounded modes

A homogeneous solution $e^{m\xi}$ of (3) requires $m^2+m-\sigma=0$. With

$$q=\sqrt{1+4\sigma},\qquad \operatorname{Re}q\ge0,\qquad \sigma=\frac{q^2-1}{4},$$

the exponents are $m=(-1\pm q)/2$.

Disturbances that do not decay satisfy $\operatorname{Re}\sigma\ge0$. Write $q=a+ib$ with $a\ge0$. Then $a^2-b^2=1+4\operatorname{Re}\sigma\ge1$, so $a\ge1$. Equality $a=1$ forces $b=0$ and $\sigma=0$. Every nondecaying mode with $\sigma\ne0$ therefore has $\operatorname{Re}q>1$.

When $\operatorname{Re}q>1$, the exponent $(q-1)/2$ has a positive real part and $-(q+1)/2$ a negative one. Boundedness selects the first behind the front and the second ahead of it. For the forced part ahead, try $Be^{-\xi}$ in (3): this gives $B(1-1-\sigma)=w$, so $B=-w/\sigma$. Continuity at $\xi=0$ fixes the remaining constants:

$$\varphi=\varphi_0\,e^{(q-1)\xi/2}\quad(\xi<0),$$

$$\varphi=\left(\varphi_0+\frac w\sigma\right)e^{-(q+1)\xi/2}-\frac w\sigma e^{-\xi}\quad(\xi>0).$$

The case $\sigma=0$ needs separate treatment because of the division by $\sigma$. There the bounded solution is $\varphi=\varphi_0$ behind and $\varphi=(\varphi_0-w\xi)e^{-\xi}$ ahead. Condition (4) becomes $-\varphi_0-w=-w$, so $\varphi_0=0$, and (2) gives $w=0$. There is no nonzero mode with $\sigma=0$.

## The characteristic equation

For $\sigma\neq0$, the slopes at the front are

$$\varphi'(0^+)=-\frac{q+1}{2}\varphi_0-\frac{q-1}{2}\frac w\sigma,\qquad \varphi'(0^-)=\frac{q-1}{2}\varphi_0 .$$

Their difference, placed in (4), gives

$$-q\varphi_0-\frac{q-1}{2\sigma}w=-w.$$

Because $\sigma=(q-1)(q+1)/4$, the coefficient $(q-1)/(2\sigma)$ equals $2/(q+1)$. Hence

$$q\varphi_0=\left(1-\frac{2}{q+1}\right)w=\frac{q-1}{q+1}\,w .$$

The thermal response of the front to a modulation of its speed is therefore

$$H(\sigma)=\frac{\varphi_0}{w}=\frac{q-1}{q(q+1)}. \tag{5}$$

If $\varphi_0=0$, then (2) gives $w=0$ and the whole mode vanishes. For a nonzero mode, division by $\varphi_0$ is allowed, and (2) with (5) yields

$$ZH(\sigma)=1,\qquad\text{or}\qquad q^2-(Z-1)q+Z=0. \tag{6}$$

Each root of (6) with $\operatorname{Re}q>1$ gives a bounded mode. A root with $\operatorname{Re}q\le1$ gives no nondecaying mode, by the inequality proved above.

## A second route to the response

The response (5) also follows from the heat released along the path of the front. Let $X=v_0x/D$ be the scaled laboratory coordinate and $S(\theta)$ the scaled front position. The front is a moving heat source of strength $V$. With the heat kernel of the infinite line, and a front that has travelled since the distant past, its temperature is

$$u(S(\theta),\theta)=\int_0^\infty V(\theta-\tau)\,\frac{1}{\sqrt{4\pi\tau}}\exp\!\left\{-\frac{[S(\theta)-S(\theta-\tau)]^2}{4\tau}\right\}d\tau .$$

For $V=1+\varepsilon we^{\sigma\theta}$, the distance travelled during the lag $\tau$ is

$$S(\theta)-S(\theta-\tau)=\tau+\varepsilon w e^{\sigma\theta}\,\frac{1-e^{-\sigma\tau}}{\sigma}.$$

To first order, the exponent changes by minus one half of the added distance. The source strength changes by $\varepsilon we^{\sigma(\theta-\tau)}$. Collecting both changes gives

$$H(\sigma)=\int_0^\infty\frac{e^{-\tau/4}}{\sqrt{4\pi\tau}}\left[e^{-\sigma\tau}-\frac{1-e^{-\sigma\tau}}{2\sigma}\right]d\tau. \tag{7}$$

The substitution $\tau=y^2$ turns each term into a Gaussian integral, with

$$\int_0^\infty \frac{e^{-\alpha\tau}}{\sqrt{4\pi\tau}}\,d\tau=\frac{1}{2\sqrt\alpha}\qquad(\operatorname{Re}\alpha>0).$$

This equals 1 for $\alpha=1/4$ and $1/q$ for $\alpha=1/4+\sigma$. Therefore

$$H=\frac1q-\frac{1}{2\sigma}\left(1-\frac1q\right)=\frac1q\left(1-\frac{2}{q+1}\right)=\frac{q-1}{q(q+1)},$$

in agreement with (5).

## The stability threshold

The roots of (6) are

$$q=\frac{Z-1\pm\sqrt{Z^2-6Z+1}}{2}.$$

The expression under the square root vanishes at $Z=3\pm2\sqrt2$. This divides the values of $Z$ into three ranges.

**Low sensitivity, $Z\le3-2\sqrt2$.** Both roots are real. Equation (6) can be written as $q(q+1)=Z(q-1)$. For real $q\ge1$ and $Z\le1$, the left side exceeds $q-1$, while the right side does not. No root with $q\ge1$ exists, and the front is stable.

**Intermediate sensitivity, $3-2\sqrt2<Z<3+2\sqrt2$.** The roots form a complex-conjugate pair with

$$\operatorname{Re}q=\frac{Z-1}{2},\qquad |q|^2=Z .$$

The second relation holds because the product of the two roots is $Z$. Taking the real part of $q^2=(Z-1)q-Z$ gives

$$\operatorname{Re}\sigma=\frac{\operatorname{Re}q^2-1}{4}=\frac14\left[\frac{(Z-1)^2}{2}-Z-1\right]=\frac{Z^2-4Z-1}{8}. \tag{8}$$

The numerator vanishes at $Z=2\pm\sqrt5$. The lower value is negative and lies outside the range. The upper value lies inside it, since $\sqrt5<1+2\sqrt2$. Thus $\operatorname{Re}\sigma<0$ for $Z<2+\sqrt5$, and no nondecaying mode exists. For $Z>2+\sqrt5$, equation (8) gives $\operatorname{Re}\sigma>0$. The condition $\operatorname{Re}q=(Z-1)/2>1$ is then met, so the modes are bounded and grow.

**High sensitivity, $Z\ge3+2\sqrt2$.** Both roots are real. Their sum and product give

$$(q_1-1)(q_2-1)=Z-(Z-1)+1=2,\qquad (q_1-1)+(q_2-1)=Z-3>0 .$$

Both roots therefore exceed 1, and both growth rates $\sigma=(q^2-1)/4$ are positive. The front is unstable, and its infinitesimal disturbances grow without oscillation.

The three ranges together establish the threshold

$$\boxed{Z_c=2+\sqrt5\approx 4.24} \tag{9}$$

The growth rate crosses zero with the slope $d\operatorname{Re}\sigma/dZ=(Z_c-2)/4=\sqrt5/4$. The crossing is therefore from decay to growth as $Z$ increases.

## The pulsation at threshold

In the intermediate range, the imaginary part of $\sigma$ follows from $\operatorname{Im}q^2=2\operatorname{Re}q\operatorname{Im}q$. For the root with positive imaginary part,

$$\operatorname{Im}\sigma=\frac{(Z-1)\sqrt{6Z-Z^2-1}}{8}. \tag{10}$$

At threshold $\sigma=i\omega_c$, so $|q^2|^2=1+16\omega_c^2$. Since $|q|^2=Z_c$, this equals $Z_c^2$. Equation (8) gives $Z_c^2-1=4Z_c$ at threshold, hence

$$\omega_c=\frac{\sqrt{Z_c}}{2}=\frac{\sqrt{2+\sqrt5}}{2}\approx 1.03.$$

The oscillation period in ordinary time and the mean advance of the front during it are

$$P_c=\frac{2\pi D}{\omega_c v_0^2},\qquad \Lambda_c=v_0P_c=\frac{2\pi D}{\omega_c v_0}.$$

The advance is about 6.11 thermal lengths $D/v_0$. Here the mean speed is $v_0$ to first order in the disturbance, because the average of the sinusoidal part over a period is zero.

The heat stored ahead of the front explains the response to slow changes of speed. A slowly varying front of scaled speed $V$ carries the preheated profile $e^{-V\xi}$, whose heat content is $\int_0^\infty e^{-V\xi}d\xi=1/V$. If $V$ rises, this store shrinks at the rate $V^{-2}dV/d\theta$. To first order about $V=1$, the released heat raises the temperature of the material passing through the front by $dV/d\theta$, so $\varphi_0=\sigma w$. Equation (5) gives the same limit, because

$$\frac{H}{\sigma}=\frac{4}{q(q+1)^2}\to1\quad\text{as}\quad\sigma\to0 .$$

For a slow oscillation the temperature thus leads the speed by a quarter of a cycle. For a fast one, $H\to1/q$ with $q\to2\sqrt{i\omega}$, and the temperature lags by one eighth of a cycle. The kinetic law (2) requires temperature and speed to be in phase when $Z>0$. At $\omega_c$ the response meets this requirement with $H=1/Z_c$.

## Thermally activated growth

Take the kinetic law

$$v(T)=v_\infty\exp\!\left(-\frac{E}{k_BT}\right),$$

with constant prefactor $v_\infty$ and activation energy $E$. Then $d\ln v/dT=E/(k_BT^2)$, and

$$Z=\frac{EQ}{k_B(T_0+Q)^2}. \tag{11}$$

The front is unstable if $E$ exceeds

$$E_c=(2+\sqrt5)\,\frac{k_B(T_0+Q)^2}{Q}. \tag{12}$$

A bound independent of the latent heat follows from $(T_0+Q)^2-4T_0Q=(T_0-Q)^2\ge0$. It gives $E_c\ge4(2+\sqrt5)k_BT_0$. A front with an activation energy below this bound is stable for every positive $Q$.

## Numerical illustration: a model amorphous germanium film

Consider solid-state crystallisation in a model amorphous germanium film that starts at $T_0=300$ K. The latent heat is assumed to be 0.12 eV per atom, and the heat capacity is assumed to be $3k_B$ per atom in both phases. The adiabatic rise and final temperature are

$$Q=\frac{0.12\ \text{eV}}{3k_B}=464\ \text{K},\qquad T_f=764\ \text{K}.$$

Equation (12) gives the critical activation energy $E_c=0.459$ eV. The bound that holds for every latent heat is 0.438 eV at this starting temperature.

Two kinetic laws are compared, with assumed activation energies of 0.40 eV and 0.50 eV. Both are assigned an assumed speed $v_0=1$ m/s at $T_f$, which fixes their prefactors through $v_\infty=v_0e^{E/(k_BT_f)}$. The common diffusivity is assumed to be 10⁻⁶ m²/s. The thermal length $D/v_0$ is then 1000 nm.

Equations (8), (10) and (11) give the entries below. The advance per oscillation is $2\pi D/(v_0\operatorname{Im}\sigma)$, and the amplitude factor per oscillation is $\exp(2\pi\operatorname{Re}\sigma/\operatorname{Im}\sigma)$.

| Quantity | First law | Second law |
|---|---:|---:|
| Activation energy $E$ (eV) | 0.40 | 0.50 |
| Prefactor $v_\infty$ (m/s) | 435 | 1980 |
| Sensitivity $Z$ | 3.69 | 4.61 |
| $\operatorname{Re}\sigma$ | −0.268 | 0.228 |
| $\operatorname{Im}\sigma$ | 0.922 | 1.05 |
| Advance per oscillation (nm) | 6810 | 5990 |
| Amplitude factor per oscillation | 0.161 | 3.91 |

The first law has $3<Z<Z_c$. Its roots satisfy $\operatorname{Re}q>1$, so the listed mode is bounded, and its oscillation decays. The second law has $Z_c<Z<3+2\sqrt2$, so its oscillation grows. Its period is 5.99 × 10⁻⁶ s. In this loss-free model, the change from the first activation energy to the second carries the planar front across the pulsating threshold.